# Round-wire impedance from coupled filaments, checked against the Bessel solution: test program

```python
"""
Filament impedance of a round wire tested against the Bessel solution.

Result under test: a wire of radius a and conductivity sigma, divided into
parallel filaments coupled by L_mn = -(2/c^2) <ln(|r-r'|/r0)>, r0 = a,
has an impedance that converges to Z = k J0(ka) / (2 pi a sigma J1(ka)),
k = (1+i)/delta, delta = c/sqrt(2 pi sigma omega).  For rings of width h the admittance error is
Y - Y_h = (1/(12 sigma)) * integral of h^2 (dJ/dr)^2 dS to leading order,
where J is the current density per unit voltage drop.

Gaussian units, time factor exp(-i omega t): inductive Z has Im Z < 0.
Inside the functions lengths are in units of a, impedances in units of the
direct-current resistance R_dc = 1/(sigma pi a^2), and x = a/delta.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.special import jv, jve, xlogy


def bessel_impedance(x):
    ka = (1 + 1j) * x
    return ka * jve(0, ka) / (2 * jve(1, ka))


def solve_filaments(areas, mean_log, x):
    """Impedance and filament currents for unit voltage drop per length."""
    matrix = np.diag(areas.sum() / areas) + 1j * x**2 * mean_log
    currents = np.linalg.solve(matrix, np.ones(len(areas), dtype=complex))
    return 1 / currents.sum(), currents


def ring_filaments(edges):
    """Areas and averaged logarithms of concentric rings, with r0 = a."""
    lo, hi = edges[:-1]**2, edges[1:]**2
    width = hi - lo
    outer_log = 0.5 * (xlogy(hi, hi) - hi - xlogy(lo, lo) + lo) / width
    self_log = (xlogy(hi**2 / 2 - lo * hi, hi) + xlogy(lo**2 / 2, lo)
                - hi**2 / 4 + lo * hi - 3 * lo**2 / 4) / width**2
    index = np.arange(len(lo))
    mean_log = outer_log[np.maximum.outer(index, index)]
    mean_log[index, index] = self_log
    return np.pi * width, mean_log


def ring_impedance(edges, x):
    areas, mean_log = ring_filaments(edges)
    return solve_filaments(areas, mean_log, x)[0]


def uniform_edges(count):
    return np.linspace(0.0, 1.0, count + 1)


def graded_edges(count, x, exponent=2 / 3):
    """Ring width grows with depth s as exp(exponent * s / delta)."""
    t = np.linspace(0.0, 1.0, count + 1)
    depth = -np.log(1 - t * (1 - np.exp(-exponent * x))) / (exponent * x)
    edges = (1 - depth)[::-1]
    edges[0], edges[-1] = 0.0, 1.0
    return edges


def error_integral(edges, x, modulus=False):
    """Leading admittance error, or its bound with |dJ/dr|^2."""
    k = (1 + 1j) * x
    nodes, weights = np.polynomial.legendre.leggauss(8)
    h = np.diff(edges)
    r = 0.5 * (edges[1:] + edges[:-1])[:, None] + 0.5 * h[:, None] * nodes
    slope = -k * jv(1, k * r) / jv(0, k)
    square = np.abs(slope)**2 if modulus else slope**2
    cell = (square * r * weights).sum(axis=1) * h / 2
    return (h**2 * cell).sum() / 6


def log_antiderivative(x, y):
    """Function whose derivative d^4/dx^2 dy^2 is ln sqrt(x^2+y^2)."""
    x, y = np.abs(x), np.abs(y)
    poly = 6 * x**2 * y**2 - x**4 - y**4
    return (xlogy(poly, x**2 + y**2) / 48 + x**3 * y * np.arctan2(y, x) / 6
            + x * y**3 * np.arctan2(x, y) / 6 - 25 * x**2 * y**2 / 48)


def square_mean_log(p, q):
    """Mean ln distance of two unit squares with centres offset by (p, q)."""
    stencil = {-1: 1, 0: -2, 1: 1}
    return sum(wi * wj * log_antiderivative(p + i, q + j)
               for i, wi in stencil.items() for j, wj in stencil.items())


def square_filaments(outline, split=1):
    """Staircase disc, outline cells per diameter, each cut split x split."""
    n = outline * split
    i, j = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
    px = i // split + 0.5 - outline / 2
    py = j // split + 0.5 - outline / 2
    inside = px**2 + py**2 <= (outline / 2)**2
    i, j = i[inside], j[inside]
    side = np.sqrt(np.pi / len(i))
    p, q = np.meshgrid(np.arange(n, dtype=float), np.arange(n, dtype=float),
                       indexing="ij")
    table = square_mean_log(p, q) + np.log(side)
    mean_log = table[np.abs(i[:, None] - i), np.abs(j[:, None] - j)]
    return np.full(len(i), side**2), mean_log, side


# ---------------- model parameters and local-conduction check ----------------
c = const.c * 100
hbar = const.hbar * 1e7
mass = const.m_e * 1e3
charge = const.e * const.c * 10
sigma, radius, density = 4.5e17, 5e-4, 8e22
frequency = 1e10
omega = 2 * np.pi * frequency
delta = c / np.sqrt(2 * np.pi * sigma * omega)
x = radius / delta
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
tau = mass * sigma / (density * charge**2)
v_fermi = hbar * k_fermi / mass
free_path = v_fermi * tau

# conductivity from the Fermi-surface integral of v_z^2 / v
angular = quad(lambda th: np.cos(th)**2 * np.sin(th), 0, np.pi)[0]
sigma_surface = (charge**2 * tau / (4 * np.pi**3 * hbar)
                 * 2 * np.pi * k_fermi**2 * v_fermi * angular)
assert abs(sigma_surface / sigma - 1) < 1e-9
assert free_path < 0.1 * delta and omega * tau < 0.01

# the same skin depth from the SI field equation
sigma_si = 4 * np.pi * const.epsilon_0 * sigma
delta_si = np.sqrt(2 / (const.mu_0 * sigma_si * omega))
assert abs(delta_si * 100 / delta - 1) < 1e-8

# ---------------- Bessel impedance from the field equation -------------------
k = (1 + 1j) * x


def field_rhs(r, y):
    return [y[1], -y[1] / r - k**2 * y[0], y[0] * r, abs(y[0])**2 * r]


r_start = 1e-5
start = np.array([1 - k**2 * r_start**2 / 4, -k**2 * r_start / 2,
                  r_start**2 / 2, r_start**2 / 2], dtype=complex)
end = solve_ivp(field_rhs, (r_start, 1.0), start, method="DOP853",
                rtol=1e-10, atol=1e-12).y[:, -1]
z_exact = bessel_impedance(x)
assert abs(end[0] / (2 * end[2]) / z_exact - 1) < 1e-6
assert abs(end[3].real / (2 * abs(end[2])**2) / z_exact.real - 1) < 1e-6
assert abs(bessel_impedance(0.1) - (1 - 0.25j * 0.1**2)) < 1e-5
assert abs(bessel_impedance(50.0) - (25 * (1 - 1j) + 0.25)) < 0.01

# ---------------- averaged logarithms from quadrature ------------------------
angles = 2 * np.pi * np.arange(128) / 128
assert abs(np.log(np.abs(0.7 - 0.5 * np.exp(1j * angles))).mean()
           - np.log(0.7)) < 1e-10
test_edges = np.array([0.0, 0.5, 0.8, 1.0])
test_log = ring_filaments(test_edges)[1]


def ring_average(m, n):
    a1, a2, b1, b2 = (test_edges[m], test_edges[m + 1],
                      test_edges[n], test_edges[n + 1])

    def inner(r):
        cut = min(max(r, b1), b2)
        low = quad(lambda s: s * np.log(max(r, s)), b1, cut)[0]
        return r * (low + quad(lambda s: s * np.log(max(r, s)), cut, b2)[0])
    return 4 * quad(inner, a1, a2)[0] / ((a2**2 - a1**2) * (b2**2 - b1**2))


for m, n in [(0, 0), (1, 1), (0, 1), (1, 2)]:
    assert abs(ring_average(m, n) - test_log[m, n]) < 1e-7

self_square = dblquad(lambda v, u: 2 * (1 - u) * (1 - v) * np.log(u*u + v*v),
                      0, 1, 0, 1)[0]
assert abs(self_square - square_mean_log(0.0, 0.0)) < 1e-6
nodes, weights = np.polynomial.legendre.leggauss(10)
nodes, weights = nodes / 2, weights / 2
x1, y1, x2, y2 = np.meshgrid(nodes, nodes, nodes, nodes, indexing="ij")
w4 = np.einsum("i,j,k,l->ijkl", weights, weights, weights, weights)
pair = (w4 * np.log(np.hypot(2 + x2 - x1, 1 + y2 - y1))).sum()
assert abs(pair - square_mean_log(2.0, 1.0)) < 1e-7

# ---------------- convergence of ring filaments ------------------------------
ring_counts = [1, 5, 10, 20, 40, 80]
z_ring = {n: ring_impedance(uniform_edges(n), x) for n in ring_counts}
ring_error = {n: abs(z_ring[n] / z_exact - 1) for n in ring_counts}
order = np.log2(ring_error[40] / ring_error[80])
assert abs(order - 2) < 0.05

law_ratio = {}
for name, edges in [("uniform", uniform_edges(80)),
                    ("graded", graded_edges(80, x))]:
    actual = 1 / z_exact - 1 / ring_impedance(edges, x)
    law_ratio[name] = actual / error_integral(edges, x)
    assert abs(law_ratio[name] - 1) < 0.05

# strong skin effect: Z_h/Z - 1 = -i h^2/(12 delta^2)
x_strong, n_strong = 50.0, 500
h_strong = x_strong / n_strong
strong_shift = (ring_impedance(uniform_edges(n_strong), x_strong)
                / bessel_impedance(x_strong) - 1)
strong_ratio = strong_shift / (-1j * h_strong**2 / 12)
assert abs(strong_ratio - 1) < 0.06


def current_error(count):
    """Area-weighted rms error of the ring-averaged current density."""
    edges = uniform_edges(count)
    areas, mean_log = ring_filaments(edges)
    found = solve_filaments(areas, mean_log, x)[1] * np.pi / areas
    primitive = edges * jv(1, k * edges) / k
    true = 2 * np.diff(primitive) / np.diff(edges**2) / jv(0, k)
    return np.sqrt((areas * abs(found - true)**2).sum() / np.pi)


current_order = np.log2(current_error(40) / current_error(80))
assert abs(current_order - 2) < 0.15

z_extra = (4 * z_ring[80] - z_ring[40]) / 3
extra_error = abs(z_extra / z_exact - 1)
assert extra_error < ring_error[80] / 20

z_graded = ring_impedance(graded_edges(20, x), x)
graded_error = abs(z_graded / z_exact - 1)
assert graded_error < ring_error[20] / 5
bounds = [error_integral(graded_edges(200, x, p), x, True)
          for p in (1 / 3, 2 / 3, 1.0)]
assert bounds[1] < bounds[0] and bounds[1] < bounds[2]

# ---------------- square filaments -------------------------------------------
square_rows = []
for outline, split in [(12, 1), (24, 1), (48, 1), (12, 4)]:
    areas, mean_log, side = square_filaments(outline, split)
    z_square, currents = solve_filaments(areas, mean_log, x)
    error = abs(z_square / z_exact - 1)
    square_rows.append((outline, split, len(areas), side * x, z_square, error))
    if (outline, split) == (12, 1):
        loss = ((areas.sum() / areas * abs(currents)**2).sum()
                / abs(currents.sum())**2)
        assert abs(loss / z_square.real - 1) < 1e-10
        z_far, far_currents = solve_filaments(areas, mean_log - np.log(100), x)
        assert abs(z_far - z_square + 1j * x**2 * np.log(100)) < 1e-8
        assert np.allclose(far_currents / far_currents.sum(),
                           currents / currents.sum(), atol=1e-10)
assert square_rows[2][5] < 0.05
assert square_rows[2][5] < square_rows[0][5]
assert square_rows[3][5] > square_rows[2][5]

# ---------------- printed results --------------------------------------------
r_dc = 1 / (sigma * np.pi * radius**2)
ohm_per_gauss = c**2 * 1e-9
r_dc_si = 1 / (sigma_si * np.pi * (radius / 100)**2) / 100
assert abs(r_dc * ohm_per_gauss / r_dc_si - 1) < 1e-8


def show(z):
    return f"{z.real:.5f} {z.imag:+.5f}i"


print(f"conductivity = {sigma:.2e} 1/s; radius = {radius*1e4:.1f} um")
print(f"electron density = {density:.1e} 1/cm^3")
print(f"mean free path = {free_path*1e7:.1f} nm; tau = {tau*1e15:.1f} fs")
print(f"frequency = {frequency/1e9:.0f} GHz; delta = {delta*1e4:.4f} um")
print(f"a/delta = {x:.4f}; free path/delta = {free_path/delta:.4f}")
print(f"omega tau = {omega*tau:.2e}; "
      f"omega/(4 pi sigma) = {omega/(4*np.pi*sigma):.2e}")
print(f"R_dc = {r_dc:.4e} s/cm^2 = {r_dc*ohm_per_gauss:.4f} ohm/cm")
print(f"Bessel Z/R_dc = {show(z_exact)}")
print(f"Bessel R = {r_dc*z_exact.real:.4e} s/cm^2 = "
      f"{r_dc*z_exact.real*ohm_per_gauss:.4f} ohm/cm")
inductance = -2 * z_exact.imag / x**2 * const.mu_0 / (4 * np.pi) * 1e7
print(f"internal inductance = {inductance:.4f} nH/cm")
print(f"|E(axis)/E(surface)| = {abs(1/jv(0, k)):.5f}")
print("uniform rings: N, h/delta, Z/R_dc, relative error of Z")
for n in ring_counts:
    print(f"  {n:3d} {x/n:.4f} {show(z_ring[n])} {ring_error[n]:.3e}")
print(f"order of Z error (N 40 to 80) = {order:.4f}")
print(f"order of current error (N 40 to 80) = {current_order:.4f}")
for name, ratio in law_ratio.items():
    print(f"actual/predicted Y error, {name} N=80: {show(ratio)}")
print(f"strong skin: a/delta = {x_strong:.0f}, h/delta = {h_strong:.2f}, "
      f"ratio = {show(strong_ratio)}")
print(f"extrapolated from N=40,80: {show(z_extra)}, error {extra_error:.3e}")
print(f"graded rings N=20: {show(z_graded)}, error {graded_error:.3e}")
print("error bound relative to grading exponent 2/3: "
      f"1/3: {bounds[0]/bounds[1]:.3f}, 1: {bounds[2]/bounds[1]:.3f}")
print(f"mean ln distance in unit square = {square_mean_log(0.0, 0.0):.6f}")
print("squares: outline cells, split, filaments, h/delta, Z/R_dc, error")
for outline, split, count, h_ratio, z, error in square_rows:
    print(f"  {outline:2d} {split} {count:4d} {h_ratio:.4f} {show(z)} {error:.3e}")
print("frequency/GHz, a/delta, Bessel Z/R_dc; errors graded, uniform N=20")
for f in (1e9, 1e10, 1e11):
    xf = radius * np.sqrt(2 * np.pi * sigma * 2 * np.pi * f) / c
    zf = bessel_impedance(xf)
    errors = [abs(ring_impedance(e, xf) / zf - 1)
              for e in (graded_edges(20, xf), uniform_edges(20))]
    print(f"  {f/1e9:3.0f} {xf:.4f} {show(zf)} {errors[0]:.3e} {errors[1]:.3e}")
print("PASS")
```

Output:

```
conductivity = 4.50e+17 1/s; radius = 5.0 um
electron density = 8.0e+22 1/cm^3
mean free path = 34.3 nm; tau = 22.2 fs
frequency = 10 GHz; delta = 0.7113 um
a/delta = 7.0297; free path/delta = 0.0482
omega tau = 1.40e-03; omega/(4 pi sigma) = 1.11e-08
R_dc = 2.8294e-12 s/cm^2 = 2.5430 ohm/cm
Bessel Z/R_dc = 3.77795 -3.49944i
Bessel R = 1.0689e-11 s/cm^2 = 9.6072 ohm/cm
internal inductance = 0.1416 nH/cm
|E(axis)/E(surface)| = 0.00693
uniform rings: N, h/delta, Z/R_dc, relative error of Z
    1 7.0297 1.00000 -12.35409i 1.802e+00
    5 1.4059 3.25255 -4.11118i 1.566e-01
   10 0.7030 3.63577 -3.64630i 3.969e-02
   20 0.3515 3.74179 -3.53567i 9.940e-03
   40 0.1757 3.76888 -3.50847i 2.486e-03
   80 0.0879 3.77568 -3.50170i 6.215e-04
order of Z error (N 40 to 80) = 1.9999
order of current error (N 40 to 80) = 1.9951
actual/predicted Y error, uniform N=80: 1.00000 +0.00094i
actual/predicted Y error, graded N=80: 1.00756 +0.00508i
strong skin: a/delta = 50, h/delta = 0.10, ratio = 0.99500 -0.00469i
extrapolated from N=40,80: 3.77795 -3.49944i, error 7.968e-07
graded rings N=20: 3.77724 -3.50237i, error 5.857e-04
error bound relative to grading exponent 2/3: 1/3: 1.706, 1: 2.150
mean ln distance in unit square = -0.805087
squares: outline cells, split, filaments, h/delta, Z/R_dc, error
  12 1  112 1.1773 3.67689 -3.36250i 3.305e-02
  24 1  448 0.5887 3.78558 -3.42701i 1.414e-02
  48 1 1804 0.2934 3.78680 -3.47812i 4.484e-03
  12 4 1792 0.2943 4.00115 -2.97351i 1.109e-01
frequency/GHz, a/delta, Bessel Z/R_dc; errors graded, uniform N=20
    1 2.2230 1.36578 -1.01660i 5.365e-04 1.074e-03
   10 7.0297 3.77795 -3.49944i 5.857e-04 9.940e-03
  100 22.2298 11.36911 -11.11048i 4.833e-04 1.014e-01
PASS
```
